# Vacancy correlation factor of an impurity in diamond silicon: test program

```python
# Result under test: an impurity in the diamond lattice, moved by vacancies that
# never return after departing, has correlation factor f = 3 w3 / (2 w2 + 3 w3).
# w2: impurity-vacancy exchange rate; w3: vacancy jump rate from a first-neighbour
# site to EACH adjoining second-neighbour site. With returns, w3 -> w3 (1 - R),
# R being the direction-weighted probability of return to the first shell.
# Lattice coordinates are in units of a/4, so the squared bond length is 3.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import spsolve

BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])


def f_no_return(w2, w3):
    return 3 * w3 / (2 * w2 + 3 * w3)


def build_cell(cells):
    """Periodic diamond cell; site 0 is the impurity."""
    box = 4 * cells
    basis = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    corners = 4 * np.array(list(itertools.product(range(cells), repeat=3)))
    fcc = (corners[:, None, :] + basis[None, :, :]).reshape(-1, 3)
    pos = np.vstack([fcc, fcc + 1]) % box
    sign = np.repeat([1, -1], len(fcc))
    index = -np.ones((box, box, box), dtype=int)
    index[tuple(pos.T)] = np.arange(len(pos))
    nbr_pos = (pos[:, None, :] + sign[:, None, None] * BONDS) % box
    nbr = index[nbr_pos[..., 0], nbr_pos[..., 1], nbr_pos[..., 2]]
    assert nbr.min() >= 0
    wrapped = (pos + box // 2) % box - box // 2
    return wrapped, np.sum(wrapped**2, axis=1), nbr


def hop_generator(cell, rate):
    """Vacancy hops among host sites; the impurity site is removed."""
    pos, dist2, nbr = cell
    size = len(pos)
    start = np.repeat(np.arange(size), 4)
    end = nbr.ravel()
    keep = (start != 0) & (end != 0)
    start, end = start[keep], end[keep]
    values = rate(dist2[start], dist2[end])
    hops = csr_matrix((values, (start, end)), shape=(size, size))
    total = np.asarray(hops.sum(axis=1)).ravel()
    generator = (hops - diags(total)).tocsr()[1:, 1:]
    first = dist2[1:] == 3
    direction = np.where(first, pos[1:, 0], 0).astype(float)
    return generator, first, direction


def solve(matrix, rhs):
    return spsolve(matrix.tocsc(), rhs, permc_spec="MMD_AT_PLUS_A")


def f_lattice(cell, rate, w2):
    """f = 1 + 2 <jump * all later displacement> / <jump^2>, returns included.
    An exchange swaps the sublattice, which inverts the local frame."""
    gen, first, u = hop_generator(cell, rate)
    later = solve(diags(2 * w2 * first.astype(float)) - gen, w2 * u)
    return 1 - 2 * np.sum(u * later) / np.sum(u * u)


def return_weight(cell, rate):
    """R from the first-return problem, without any impurity exchange."""
    gen, first, u = hop_generator(cell, rate)
    inner, outer = np.flatnonzero(first), np.flatnonzero(~first)
    out_in = gen[outer][:, inner]
    hit = solve(-gen[outer][:, outer], out_in @ u[inner])
    leave = gen[inner][:, outer]
    mean_hit = (leave @ hit) / np.asarray(leave.sum(axis=1)).ravel()
    return np.sum(u[inner] * mean_hit) / np.sum(u[inner]**2)


def uniform_rate(start2, end2):
    return np.ones(len(start2))


def shell_rate(w3, w4):
    """w3 leaves the first shell, w4 enters it, all other hops have rate 1."""
    return lambda s, e: np.where(s == 3, w3, np.where(e == 3, w4, 1.0))


def shell_energy(dist2, shells):
    energy = np.zeros(len(dist2))
    for shell, value in shells.items():
        energy[dist2 == shell] = value
    return energy


def energy_rate(shells, barrier, kt, attempt):
    def rate(s, e):
        change = shell_energy(e, shells) - shell_energy(s, shells)
        return attempt * np.exp(-(barrier + change / 2) / kt)
    return rate


# Geometry, counted on the lattice.
cell2, cell3, cell6, cell8, cell10 = [build_cell(n) for n in (2, 3, 6, 8, 10)]
_, dist2, nbr = cell6
for site in np.flatnonzero(dist2 == 3):
    assert sorted(dist2[nbr[site]]) == [0, 8, 8, 8]
for site in np.flatnonzero(dist2 == 8):
    assert np.sum(dist2[nbr[site]] == 3) == 1

# Finite number of jumps: enumerate every sequence of bond directions.
# Equal successive labels mean reversal because the sublattice alternates.
n_jumps = 6
for p in (0.2, 0.7):
    msd = 0.0
    for path in itertools.product(range(4), repeat=n_jumps):
        probability = 0.25
        for old, new in zip(path[:-1], path[1:]):
            probability *= (1 - p) / 4 + (p if old == new else 0)
        shift = sum((-1)**i * BONDS[j] for i, j in enumerate(path))
        msd += probability * np.dot(shift, shift)
    closed = (1 - p) / (1 + p) + 2 * p * (1 - (-p)**n_jumps) / (
        n_jumps * (1 + p)**2)
    assert abs(msd / (3 * n_jumps) - closed) < 1e-12


def f_from_events(w2, w3, events=700):
    """Propagate displacement moments through exchanges and departures."""
    p = w2 / (w2 + 3 * w3)
    step = np.array([1, -1])[:, None, None] * BONDS[None, :, :]
    m0 = np.full((2, 4), 1 / 8)
    m1, m2 = np.zeros((2, 4, 3)), np.zeros((2, 4))
    previous = 0.0
    for _ in range(events):
        previous = m2.sum()
        x0 = m0[::-1]
        x1 = (m1 + m0[..., None] * step)[::-1]
        x2 = (m2 + 2 * np.sum(m1 * step, axis=2) + 3 * m0)[::-1]
        m0 = p * x0 + (1 - p) * m0.mean(axis=1, keepdims=True)
        m1 = p * x1 + (1 - p) * m1.mean(axis=1, keepdims=True)
        m2 = p * x2 + (1 - p) * m2.mean(axis=1, keepdims=True)
    return (m2.sum() - previous) / (3 * p)


for w2_test, w3_test in ((0.1, 1.0), (1.0, 1.0), (12.0, 0.8)):
    assert abs(f_from_events(w2_test, w3_test)
               - f_no_return(w2_test, w3_test)) < 1e-8

# Real lattice with directional returns suppressed by a tiny re-entry rate.
for w2_test, w3_test in ((0.3, 1.0), (2.0, 0.7), (20.0, 0.5)):
    value = f_lattice(cell6, shell_rate(w3_test, 1e-7), w2_test)
    assert abs(value - f_no_return(w2_test, w3_test)) < 1e-5

# General return formula and upper bound, for random reversible shell energies.
rng = np.random.default_rng(4)
for _ in range(20):
    shells_test = dict(zip((3, 8, 11), rng.uniform(-2, 2, 3)))
    rate_test = energy_rate(shells_test, 0.0, 1.0, 1.0)
    w2_test = 10**rng.uniform(-1, 1)
    w3_test = rate_test(np.array([3]), np.array([8]))[0]
    r_test = return_weight(cell3, rate_test)
    full = f_lattice(cell3, rate_test, w2_test)
    assert 0 < r_test < 1
    assert abs(full - f_no_return(w2_test, w3_test * (1 - r_test))) < 1e-9
    assert full < f_no_return(w2_test, w3_test)

# Equal rates: finite-cell error falls as inverse cell volume.
f_equal6 = f_lattice(cell6, uniform_rate, 1.0)
f_equal8 = f_lattice(cell8, uniform_rate, 1.0)
f_equal = f_equal8 + (f_equal8 - f_equal6) / ((8 / 6)**3 - 1)
assert abs(f_equal - 0.5) < 1e-4

# Worked example: rough round parameters for an antimony-like donor in silicon,
# assumed to stay on its lattice site until it exchanges with the vacancy.
temperature = 1000 + sc.zero_Celsius
kt = sc.k * temperature / sc.e
attempt = 1e13
exchange_barrier, free_barrier = 0.50, 0.45
shells = {3: -1.0, 8: -0.6, 11: -0.3}
vacancy_fraction = 1e-14
anneal_time = 3600.0
lattice_a = sc.physical_constants["lattice parameter of silicon"][0]
bond = np.sqrt(3) * lattice_a / 4
departure_barrier = free_barrier + (shells[8] - shells[3]) / 2
return_barrier = free_barrier + (shells[3] - shells[8]) / 2
w2 = attempt * np.exp(-exchange_barrier / kt)
w3 = attempt * np.exp(-departure_barrier / kt)
reverse_probability = w2 / (w2 + 3 * w3)
f_simple = f_no_return(w2, w3)
example_rate = energy_rate(shells, free_barrier, kt, attempt)
f_full8 = f_lattice(cell8, example_rate, w2)
f_full = f_lattice(cell10, example_rate, w2)
r_full = return_weight(cell10, example_rate)
assert abs(f_full - f_no_return(w2, w3 * (1 - r_full))) < 1e-8
assert abs(f_full - f_full8) < 0.01 * f_full
occupation = vacancy_fraction * np.exp(-shells[3] / kt)


def diffusivity(f):
    return 2 / 3 * bond**2 * w2 * occupation * f


d_simple, d_full = diffusivity(f_simple), diffusivity(f_full)

# Diffusivity from the time-dependent master equation in a small cell.
# Time is in units of 1/w2; y is displacement in the alternating local frame.
scaled_rate = energy_rate(shells, free_barrier, kt, attempt / w2)
gen, first, u = hop_generator(cell2, scaled_rate)
gen = gen.toarray()
weight = np.exp(-shell_energy(cell2[1][1:], shells) / kt)
weight /= weight.sum()
assert np.max(np.abs(weight @ gen)) < 1e-12
n = len(u)
moments = np.zeros((n + 2, n + 2))
moments[:n, :n] = gen.T - 2 * np.diag(first.astype(float))
moments[:n, n] = -u * weight
moments[n + 1, :n] = 2 * u
moments[n + 1, n] = np.sum(u * u * weight)
early = expm(500 * moments)[n + 1, n]
late = expm(1000 * moments)[n + 1, n]
d_master = (late - early) / (2 * 500)
r_small = return_weight(cell2, scaled_rate)
f_small = f_no_return(1.0, w3 / w2 * (1 - r_small))
d_formula = 2 / 3 * 3 * weight[first][0] * f_small
assert abs(d_master / d_formula - 1) < 1e-6


# Effective barrier from a numerical temperature derivative.
def log_transport(beta):
    a = np.exp(-beta * exchange_barrier)
    b = np.exp(-beta * departure_barrier)
    return np.log(a * f_no_return(a, b))


beta, delta = 1 / kt, 1e-4
slope = -(log_transport(beta + delta) - log_transport(beta - delta)) / (2 * delta)
effective_barrier = exchange_barrier + (
    departure_barrier - exchange_barrier) * (1 - f_simple)
assert abs(slope - effective_barrier) < 1e-7

# Sizes of neglected effects.
tail_shells = {**shells, 16: -0.1, 19: -0.1}
tail_rate = energy_rate(tail_shells, free_barrier, kt, attempt)
f_tail = f_lattice(cell8, tail_rate, w2)
# The tail also changes the onward barriers, but not w2 or w3.
f_low = f_no_return(w2 * np.exp(0.1 / kt), w3)
f_high = f_no_return(w2 * np.exp(-0.1 / kt), w3)
tunnelling = (sc.h * attempt / (sc.k * temperature))**2 / 24
rough_expansion = 4e-6
expansion_effect = (1 + rough_expansion * (temperature - 293))**2 - 1


def length_nm(d):
    return 2 * np.sqrt(d * anneal_time) * 1e9


print(f"Temperature: {temperature:.2f} K")
print(f"Thermal energy kT: {kt:.5f} eV")
print(f"Attempt frequency (rough input): {attempt:.1e} 1/s")
print(f"Exchange barrier Q2 (rough input): {exchange_barrier:.2f} eV")
print(f"Free-vacancy barrier (rough input): {free_barrier:.2f} eV")
for name, key in (("first", 3), ("second", 8), ("third", 11)):
    print(f"Pair energy, {name} shell (rough input): {shells[key]:.2f} eV")
print(f"Departure barrier Q3: {departure_barrier:.2f} eV")
print(f"Second-to-first-shell return barrier: {return_barrier:.2f} eV")
print(f"Exchange rate w2: {w2:.4e} 1/s")
print(f"Departure rate w3 per second neighbour: {w3:.4e} 1/s")
print(f"Ratio w2/w3: {w2/w3:.4f}")
print(f"Immediate reversal probability p: {reverse_probability:.4f}")
print(f"Correlation factor f, no returns: {f_simple:.4f}")
print(f"Effective barrier of w2*f, no returns: {effective_barrier:.4f} eV")
print(f"Silicon lattice parameter: {lattice_a*1e9:.5f} nm")
print(f"Bond length d: {bond*1e9:.5f} nm")
print(f"Far-site vacancy fraction (rough input): {vacancy_fraction:.1e}")
print(f"First-neighbour vacancy occupation P: {occupation:.4e}")
print(f"D, no returns: {d_simple:.4e} m2/s = {d_simple*1e4:.4e} cm2/s")
print(f"Anneal time: {anneal_time:.0f} s")
print(f"Length 2 sqrt(D t), no returns: {length_nm(d_simple):.2f} nm")
print(f"Direction-weighted return probability R: {r_full:.4f}")
print(f"Directional memory loss F = 1-R: {1-r_full:.4f}")
print(f"Correlation factor f, with returns: {f_full:.5f}")
print(f"Cell shift in f, 4096 to 8000 sites: {f_full-f_full8:.2e}")
print(f"D, with returns: {d_full:.4e} m2/s = {d_full*1e4:.4e} cm2/s")
print(f"Length 2 sqrt(D t), with returns: {length_nm(d_full):.2f} nm")
print(f"Overestimate of D by neglecting returns: factor {f_simple/f_full:.2f}")
print(f"Equal rates, f without returns: {f_no_return(1, 1):.4f}")
print(f"Equal rates, lattice f, 1728 sites: {f_equal6:.6f}")
print(f"Equal rates, lattice f, 4096 sites: {f_equal8:.6f}")
print(f"Equal rates, lattice f extrapolated: {f_equal:.6f}")
for w4 in (1.0, 0.1, 0.01):
    r_w4 = return_weight(cell8, shell_rate(1.0, w4))
    f_w4 = f_no_return(1.0, 1 - r_w4)
    print(f"Re-entry/outer rate {w4:.2f}, w2=w3: R={r_w4:.4f}, f={f_w4:.4f}")
print(f"f with returns and -0.1 eV on shells 4 and 5: {f_tail:.5f}")
print(f"f without returns, Q2 lower by 0.1 eV: {f_low:.4f}")
print(f"f without returns, Q2 higher by 0.1 eV: {f_high:.4f}")
print(f"Leading tunnelling correction (barrier-top = attempt frequency): {100*tunnelling:.2f} %")
print(f"Rough linear expansion coefficient (input): {rough_expansion:.1e} 1/K")
print(f"Expansion effect on d squared: {100*expansion_effect:.2f} %")
print(f"Mean vacancies on the first shell, 4P: {4*occupation:.2e}")
print(f"Return barrier divided by kT: {return_barrier/kt:.2f}")
print("all tests passed")
```

It prints:

```
Temperature: 1273.15 K
Thermal energy kT: 0.10971 eV
Attempt frequency (rough input): 1.0e+13 1/s
Exchange barrier Q2 (rough input): 0.50 eV
Free-vacancy barrier (rough input): 0.45 eV
Pair energy, first shell (rough input): -1.00 eV
Pair energy, second shell (rough input): -0.60 eV
Pair energy, third shell (rough input): -0.30 eV
Departure barrier Q3: 0.65 eV
Second-to-first-shell return barrier: 0.25 eV
Exchange rate w2: 1.0489e+11 1/s
Departure rate w3 per second neighbour: 2.6728e+10 1/s
Ratio w2/w3: 3.9244
Immediate reversal probability p: 0.5668
Correlation factor f, no returns: 0.2765
Effective barrier of w2*f, no returns: 0.6085 eV
Silicon lattice parameter: 0.54310 nm
Bond length d: 0.23517 nm
Far-site vacancy fraction (rough input): 1.0e-14
First-neighbour vacancy occupation P: 9.0889e-11
D, no returns: 9.7200e-20 m2/s = 9.7200e-16 cm2/s
Anneal time: 3600 s
Length 2 sqrt(D t), no returns: 37.41 nm
Direction-weighted return probability R: 0.9474
Directional memory loss F = 1-R: 0.0526
Correlation factor f, with returns: 0.01971
Cell shift in f, 4096 to 8000 sites: -1.60e-06
D, with returns: 6.9289e-21 m2/s = 6.9289e-17 cm2/s
Length 2 sqrt(D t), with returns: 9.99 nm
Overestimate of D by neglecting returns: factor 14.03
Equal rates, f without returns: 0.6000
Equal rates, lattice f, 1728 sites: 0.500434
Equal rates, lattice f, 4096 sites: 0.500183
Equal rates, lattice f extrapolated: 0.500000
Re-entry/outer rate 1.00, w2=w3: R=0.3328, f=0.5002
Re-entry/outer rate 0.10, w2=w3: R=0.0482, f=0.5881
Re-entry/outer rate 0.01, w2=w3: R=0.0051, f=0.5988
f with returns and -0.1 eV on shells 4 and 5: 0.01977
f without returns, Q2 lower by 0.1 eV: 0.1332
f without returns, Q2 higher by 0.1 eV: 0.4874
Leading tunnelling correction (barrier-top = attempt frequency): 0.59 %
Rough linear expansion coefficient (input): 4.0e-06 1/K
Expansion effect on d squared: 0.79 %
Mean vacancies on the first shell, 4P: 3.64e-10
Return barrier divided by kT: 2.28
all tests passed
```
